\section*{Surface enrichment of polymer during slow drying}

A resist film dries from its free surface. The receding surface sweeps polymer inward, and diffusion carries it on towards the substrate. The problems below find how far the polymer fraction at the surface runs ahead of the depth average, and turn the answer into a criterion for a skin.

\textbf{Model and conventions.} The film is laterally uniform. The impermeable substrate is at $z=0$ and the free surface at $z=h(t)$. The polymer volume fraction is $\phi(z,t)$, its depth average is $\bar\phi(t)$, and the initial values are $h_0$ and $\phi_0$, with $\phi$ uniform at $t=0$. Volumes are additive on mixing. The polymer does not evaporate. Solvent leaves at a volume $e>0$ per unit area and time, so that $dh/dt=-e$, and $e$ is constant unless a change is stated. The polymer flux is $J=-D(\phi)\,\partial\phi/\partial z$ with
\begin{equation}
D(\phi)=D_0\left(\frac{\phi_0}{\phi}\right)^{n},\qquad n\ge 0 .
\end{equation}
The drying Peclet number is formed with current values,
\begin{equation}
\mathrm{Pe}=\frac{e\,h}{\bar D},\qquad \bar D=D(\bar\phi),
\end{equation}
and the relative surface excess is $s=\phi(h,t)/\bar\phi-1$.

\subsection*{Problem 1: conservation at a moving surface}
Find the equation and the boundary conditions for $\phi$, and show that $\bar\phi h$ is constant.

\textbf{Solution.} Additive volumes make the total volume flux independent of $z$. It vanishes at the substrate, hence throughout the film, so the diffusive flux $J$ is also the flux seen from the substrate. Conservation of polymer gives
\begin{equation}
\frac{\partial\phi}{\partial t}=\frac{\partial}{\partial z}\left(D\frac{\partial\phi}{\partial z}\right),\qquad
\left.\frac{\partial\phi}{\partial z}\right|_{z=0}=0 .
\end{equation}
No polymer crosses the free surface. The flux relative to that surface is $J-\phi\,dh/dt=J+e\phi$, and setting it to zero gives
\begin{equation}
D\left.\frac{\partial\phi}{\partial z}\right|_{z=h}=e\,\phi(h,t).
\end{equation}
The right side is positive, so the fraction rises towards the surface. For the polymer content,
\begin{equation}
\frac{d}{dt}\int_0^{h}\phi\,dz=-e\,\phi(h,t)+D\left.\frac{\partial\phi}{\partial z}\right|_{z=h}=0 .
\end{equation}
Therefore $\bar\phi h=\phi_0h_0$, and $d\bar\phi/dt=\bar\phi\,e/h$.

\subsection*{Problem 2: a film of fixed thickness}
Rewrite the problem with $\zeta=z/h(t)$ and $\phi=\bar\phi(t)\,g(\zeta,t)$. Find how Pe changes during drying.

\textbf{Solution.} At fixed $z$ the scaled height changes at the rate $\partial\zeta/\partial t=\zeta e/h$. Hence
\begin{equation}
\left.\frac{\partial\phi}{\partial t}\right|_{z}
=\bar\phi\left[\frac{\partial g}{\partial t}+\frac{e}{h}\,g+\frac{e}{h}\,\zeta\frac{\partial g}{\partial\zeta}\right]
=\bar\phi\left[\frac{\partial g}{\partial t}+\frac{e}{h}\frac{\partial(\zeta g)}{\partial\zeta}\right].
\end{equation}
The power law gives $D(\bar\phi g)=\bar D g^{-n}$. Multiplying the diffusion equation by $h^2/(\bar D\bar\phi)$ leads to
\begin{equation}
\frac{h^2}{\bar D}\frac{\partial g}{\partial t}
=\frac{\partial}{\partial\zeta}\left[g^{-n}\frac{\partial g}{\partial\zeta}-\mathrm{Pe}\,\zeta g\right],
\qquad \int_0^1 g\,d\zeta=1 .
\label{eq:scaled}
\end{equation}
The two boundary conditions state that the square bracket vanishes at $\zeta=0$ and at $\zeta=1$.

Since $h=h_0\phi_0/\bar\phi$ and $\bar D=D_0(\phi_0/\bar\phi)^n$,
\begin{equation}
\mathrm{Pe}=\frac{e h_0}{D_0}\left(\frac{\bar\phi}{\phi_0}\right)^{n-1},\qquad
\frac{h^2}{\bar D}\frac{d\,\mathrm{Pe}}{dt}=(n-1)\,\mathrm{Pe}^2 .
\label{eq:pe}
\end{equation}
During drying at constant $e$, Pe falls for $n<1$, stays constant for $n=1$ and rises for $n>1$. In the last case the loss of mobility outweighs the shorter diffusion path.

\subsection*{Problem 3: the surface excess to first order}
Take the solution branch on which $g$ depends on time through Pe alone. Find $g$ and $s$ to first order in Pe.

\textbf{Solution.} Write $g=1+\mathrm{Pe}\,g_1(\zeta)+O(\mathrm{Pe}^2)$. By Eq.~\eqref{eq:pe} the left side of Eq.~\eqref{eq:scaled} is of order $\mathrm{Pe}^2$. The factor $g^{-n}$ multiplies a gradient that is itself of order Pe, so it may be replaced by 1. At first order the bracket is independent of $\zeta$, and it vanishes at the ends:
\begin{equation}
\frac{dg_1}{d\zeta}-\zeta=0 .
\end{equation}
The condition $\int_0^1g_1\,d\zeta=0$ fixes the constant of integration,
\begin{equation}
g_1=\frac{\zeta^2}{2}-\frac16 .
\end{equation}
At the surface $g_1(1)=\frac12-\frac16=\frac13$, so that
\begin{equation}
\boxed{\,s=\frac{\phi(h,t)-\bar\phi}{\bar\phi}=\frac{\mathrm{Pe}}{3}+O(\mathrm{Pe}^2)\,}
\label{eq:main}
\end{equation}
The exponent $n$ does not appear: at this order the diffusivity enters through its value at the mean composition. The reference level matters. Measured from the substrate, where $g_1(0)=-\frac16$, the surface excess is $\mathrm{Pe}/2$ in units of $\bar\phi$.

\subsection*{Problem 4: how the profile is established}
The film starts uniform. Find the surface excess during start-up to first order in Pe, and the response to a sudden change of $e$.

\textbf{Solution.} Define a diffusion time $\tau$ by $d\tau=\bar D\,dt/h^2$. Equation~\eqref{eq:pe} reads $d\,\mathrm{Pe}/d\tau=(n-1)\mathrm{Pe}^2$, so over a range of $\tau$ of order one Pe is constant to first order. With $g=1+\mathrm{Pe}\,u(\zeta,\tau)$,
\begin{equation}
\frac{\partial u}{\partial\tau}=\frac{\partial^2u}{\partial\zeta^2}-1,\qquad
\left.\frac{\partial u}{\partial\zeta}\right|_{0}=0,\quad
\left.\frac{\partial u}{\partial\zeta}\right|_{1}=1,\quad u(\zeta,0)=0 .
\end{equation}
The function $g_1$ satisfies the equation and both boundary conditions. The difference $u-g_1$ obeys the plain diffusion equation with zero slope at both ends, and is a sum of modes $\cos k\pi\zeta$ that decay as $e^{-k^2\pi^2\tau}$. The cosine coefficients of $g_1$ are
\begin{equation}
2\int_0^1\frac{\zeta^2}{2}\cos(k\pi\zeta)\,d\zeta=\frac{2(-1)^k}{k^2\pi^2},
\end{equation}
where the constant $-\frac16$ drops out for $k\ge1$. At $\zeta=1$ the signs cancel, and
\begin{equation}
s(\tau)=\mathrm{Pe}\left[\frac13-\frac{2}{\pi^2}\sum_{k=1}^{\infty}\frac{e^{-k^2\pi^2\tau}}{k^2}\right].
\label{eq:start}
\end{equation}
At $\tau=0$ the sum is $\pi^2/6$ and $s=0$, as the uniform start requires. The slowest mode has the decay time
\begin{equation}
t_{\mathrm r}=\frac{h^2}{\pi^2\bar D}=\frac{\mathrm{Pe}}{\pi^2}\,\frac{h}{e}.
\end{equation}
Small Pe thus makes $t_{\mathrm r}$ short on the drying scale $h/e$, and the film then joins the branch of Problem 3.

If $e$ jumps so that Pe changes from $\mathrm{Pe}_a$ to $\mathrm{Pe}_b$, the initial deviation from the new profile is $(\mathrm{Pe}_a-\mathrm{Pe}_b)g_1$. The same modes give
\begin{equation}
s(\tau)=\frac{\mathrm{Pe}_b}{3}+(\mathrm{Pe}_a-\mathrm{Pe}_b)\frac{2}{\pi^2}\sum_{k=1}^{\infty}\frac{e^{-k^2\pi^2\tau}}{k^2},
\label{eq:jump}
\end{equation}
with $\tau$ counted from the jump.

\subsection*{Problem 5: the second-order term}
Extend Eq.~\eqref{eq:main} to order $\mathrm{Pe}^2$ on the same branch, and check the coefficient for $n=1$.

\textbf{Solution.} Add $\mathrm{Pe}^2g_2(\zeta)$ to $g$. To this order the left side of Eq.~\eqref{eq:scaled} is $(n-1)\mathrm{Pe}^2g_1$, and $g^{-n}=1-n\,\mathrm{Pe}\,g_1$ to the order needed. With $dg_1/d\zeta=\zeta$,
\begin{equation}
(n-1)g_1=\frac{d}{d\zeta}\left[\frac{dg_2}{d\zeta}-(n+1)\zeta g_1\right].
\end{equation}
Integration from $\zeta=0$, where the bracket vanishes, gives
\begin{equation}
\frac{dg_2}{d\zeta}=(n+1)\left(\frac{\zeta^3}{2}-\frac{\zeta}{6}\right)+(n-1)\frac{\zeta^3-\zeta}{6}
=\frac{1+2n}{3}\zeta^3-\frac n3\zeta .
\end{equation}
A second integration with zero depth average yields
\begin{equation}
g_2=\frac{1+2n}{12}\zeta^4-\frac n6\zeta^2-\frac{1+2n}{60}+\frac{n}{18},
\end{equation}
and at the surface $g_2(1)=(1+2n)/15-n/9=(3+n)/45$. Hence
\begin{equation}
s=\frac{\mathrm{Pe}}{3}+\frac{3+n}{45}\,\mathrm{Pe}^2+O(\mathrm{Pe}^3).
\label{eq:second}
\end{equation}
The ratio of the second term to the first is $(3+n)\mathrm{Pe}/15$.

For $n=1$, Pe is constant and the branch is a steady state of Eq.~\eqref{eq:scaled}. The bracket vanishes everywhere, so $g^{-2}dg/d\zeta=\mathrm{Pe}\,\zeta$ and $g=1/(A-\mathrm{Pe}\,\zeta^2/2)$. The condition $\int_0^1g\,d\zeta=1$ is met by
\begin{equation}
A=\frac{\operatorname{artanh}r}{r},\qquad
\mathrm{Pe}=2r\operatorname{artanh}r,\qquad
s=\frac{r}{(1-r^2)\operatorname{artanh}r}-1,
\end{equation}
with a parameter $0<r<1$. Expansion in $r$ gives $\mathrm{Pe}=2r^2+\frac23r^4+\dots$ and $s=\frac23r^2+\frac{26}{45}r^4+\dots$. Elimination of $r$ gives $s=\frac13\mathrm{Pe}+\frac{4}{45}\mathrm{Pe}^2+\dots$, which is Eq.~\eqref{eq:second} at $n=1$.

\subsection*{Problem 6: a first criterion for a skin}
Let a skin begin when the surface fraction reaches a threshold $\phi_g$. For $n\ge1$, find the largest $e$ for which the relative surface excess at that moment does not exceed a tolerance $\delta$. Use $s=\mathrm{Pe}/3$. Find also the additional solvent held in the film at onset.

\textbf{Solution.} At onset $\bar\phi=\phi_g/(1+s)$. Inserting this in Eq.~\eqref{eq:pe} and solving $s=\mathrm{Pe}/3$ for $e$ gives
\begin{equation}
e=\frac{3D_0}{h_0}\,s\left[\frac{\phi_0(1+s)}{\phi_g}\right]^{n-1}.
\end{equation}
For $n\ge1$ the right side increases with $s$. The condition $s\le\delta$ is therefore equivalent to
\begin{equation}
e\le e_{\max}=\frac{3\delta D_0}{h_0}\left[\frac{\phi_0(1+\delta)}{\phi_g}\right]^{n-1}.
\label{eq:emax}
\end{equation}
In terms of current values this is $\mathrm{Pe}\le3\delta$ at onset. A small initial Peclet number does not ensure it when $n>1$, because Pe grows on the way.

For $n=2$ the onset relation is quadratic,
\begin{equation}
s(1+s)=\kappa,\qquad \kappa=\frac{e h_0\phi_g}{3D_0\phi_0},\qquad s=\sqrt{\frac14+\kappa}-\frac12 .
\label{eq:quad}
\end{equation}

The polymer alone would form a layer of thickness $\phi_0h_0$. At onset the film thickness is $\phi_0h_0/\bar\phi=\phi_0h_0(1+s)/\phi_g$. A uniform film at the threshold would have the thickness $\phi_0h_0/\phi_g$. The difference,
\begin{equation}
\Delta h=\frac{\phi_0h_0\,s}{\phi_g},
\label{eq:extra}
\end{equation}
is solvent that lies below the incipient skin in addition to the content of the uniform film.

\subsection*{Problem 7: a spray-coated resist with a ketone cosolvent}
A resist solution contains a casting solvent and a cosolvent, acetone or MEK. It is sprayed, and the droplets have merged into a uniform wet film at $t=0$. Treat a model film in which both liquids evaporate at constant volume rates, $e_c$ for the cosolvent until it is spent and $e_s$ for the casting solvent. The polymer flux depends on the polymer gradient alone, with the $D(\phi)$ given above, so the two liquids enter through $e=e_c+e_s$. All parameters are assumed and are not properties of acetone, MEK or a particular resist:

\begin{center}
\begin{tabular}{ll}
assumed wet thickness $h_0$ & 10000 nm\\
assumed initial polymer fraction $\phi_0$ & 0.1\\
assumed initial cosolvent fraction $\chi$ & 0.5\\
assumed cosolvent rate $e_c$ & 100 nm/s\\
assumed casting-solvent rate $e_s$ & 20 nm/s\\
assumed diffusivity $D_0$ & 10⁻⁷ cm$^2$/s\\
assumed exponent $n$ & 2\\
assumed skin threshold $\phi_g$ & 0.6\\
assumed tolerance $\delta$ & 0.05
\end{tabular}
\end{center}

Does a skin begin while the cosolvent is still present? Is the tolerance met at onset?

\textbf{Solution.} \emph{Stage one: both liquids evaporate.} The initial Peclet number is $(e_c+e_s)h_0/D_0=$ 0.120. For $n=2$ the ratio $h^2/\bar D$ keeps its initial value, so the decay time of the start-up is constant, $t_{\mathrm r}=h_0^2/(\pi^2D_0)=$ 1.01 s. The cosolvent is spent at
\begin{equation}
t_c=\frac{\chi h_0}{e_c},\qquad h_c=h_0-(e_c+e_s)t_c,\qquad \bar\phi_c=\frac{\phi_0h_0}{h_c},
\end{equation}
which gives $t_c=$ 50 s, $h_c=$ 4000 nm and $\bar\phi_c=$ 0.250. This time spans 49.3 decay times, and the first-order result applies at its end. The Peclet number has risen to 0.300. Equation~\eqref{eq:main} gives a relative surface excess of 0.100, and Eq.~\eqref{eq:second} gives 0.110. With the latter value the surface fraction is 0.278, below the threshold $\phi_g$. On the branch the surface fraction rises with $\bar\phi$ throughout this stage, so no skin begins while the cosolvent is present.

\emph{Stage two: the casting solvent evaporates alone.} At $t_c$ the rate drops from $e_c+e_s$ to $e_s$, and Pe drops to 0.0500. By Eq.~\eqref{eq:jump} the surface excess relaxes towards 0.0167 with the same decay time $t_{\mathrm r}$. Part of the enrichment built up in stage one diffuses back into the film.

From there Pe grows in proportion to $\bar\phi$. Equation~\eqref{eq:quad} with $e=e_s$ gives $\kappa=$ 0.0400 and the values at onset:

\begin{center}
\begin{tabular}{ll}
relative surface excess $s$ & 0.0385\\
mean fraction $\bar\phi$ & 0.578\\
Peclet number & 0.116\\
time since the cosolvent was spent & 113 s\\
additional solvent $\Delta h$ & 64.2 nm
\end{tabular}
\end{center}

The time since $t_c$ spans 112 decay times, so the jump in rate has died out. If the second-order term of Eq.~\eqref{eq:second} is kept in the onset condition, $s$ becomes 0.0399. Both values lie below the tolerance.

\emph{The criterion.} Equation~\eqref{eq:emax} gives $e_{\max}=$ 26.2 nm/s. The casting-solvent rate lies below this limit, while the combined rate of 120 nm/s lies above it. If the combined rate persisted until onset, Eq.~\eqref{eq:quad} would give $s=$ 0.200, beyond the tolerance. In this model film the cosolvent is compatible with the criterion because it is spent before the surface reaches $\phi_g$. The quantity to compare with $3\delta$ is the Peclet number at skin onset, formed with the rate, thickness and diffusivity of that moment.